## Problem

X-rays fall on the polished face of a photomask blank, treated as a model of fused silica. Its assumed mass density is 2.2 g/cm³. One SiO₂ unit has a mass of 60.08 amu and carries $Z = 14 + 2\cdot 8 = 30$ electrons.

The blank fills the half-space $z>0$ with uniform electron density $\rho$, below vacuum. It does not absorb, and its electrons respond as free ones. The electric field is parallel to the surface (s polarization). With $\theta$ the grazing angle and $\lambda$ the wavelength, $q = (4\pi/\lambda)\sin\theta$.

1. Find the critical value $q_c$.
2. Find the reflectivity at $q =$ 1 nm⁻¹ from the large-$q$ law $R_\infty = (q_c/2q)^4$, and compare it with the full Fresnel value $R$.
3. From which $q$ on does $R$ exceed $R_\infty$ by at most 1 %?

## Solution, as comments on the law

$$R \;\to\; R_\infty=\left(\frac{q_c}{2q}\right)^4 = \frac{16\pi^2 r_e^2\rho^2}{q^4}\qquad (q\gg q_c)$$

**At "$r_e\rho$": how electrons enter an optical formula.** A free electron in a field $E\cos\omega t$ obeys $m\ddot x=-eE\cos\omega t$, so $x=(eE/m\omega^2)\cos\omega t$. The polarization $-\rho e x$ opposes the field, which gives

$$n^2 = 1-\frac{\rho e^2}{\varepsilon_0 m\omega^2}.$$

With $k=\omega/c$ and the classical electron radius $r_e=e^2/(4\pi\varepsilon_0mc^2)$, this reads $k^2(1-n^2)=4\pi r_e\rho$. The frequency has cancelled.

**At "$q_c$": where the 16 comes from.** The wavevector component along the surface is the same on both sides. The normal components therefore obey $k_z'^2=k_z^2-k^2(1-n^2)=k_z^2-4\pi r_e\rho$. Since $q=2k_z$ and $q'=2k_z'$, doubling the components multiplies the last term by 4:

$$q'^2=q^2-q_c^2,\qquad q_c^2=16\pi r_e\rho .$$

At $q=q_c$ the normal component inside vanishes.

For the model blank, $\rho=Z\rho_m/M=$ 662 nm⁻³, where $\rho_m$ is the mass density and $M$ the mass of one unit. With $r_e=$ 2.82 × 10⁻⁶ nm, the product has the unit nm · nm⁻³ = nm⁻², and

$q_c=\sqrt{16\pi r_e\rho}=$ **0.306 nm⁻¹**.

**At "$R$": two conditions at one plane.** The field is $e^{ik_zz}+re^{-ik_zz}$ outside and $te^{ik_z'z}$ inside. Continuity of the field and of its slope at $z=0$ gives $1+r=t$ and $q(1-r)=q't$. Eliminating $t$,

$$r=\frac{q-q'}{q+q'} .$$

**At the arrow: remove the cancellation first.** For large $q$ the numerator is a small difference of two large terms. Multiply numerator and denominator by $q+q'$ and use $q^2-q'^2=q_c^2$:

$$r=\frac{q_c^2}{(q+q')^2},\qquad R=r^2=\frac{q_c^4}{(q+q')^4}.$$

As $q/q_c\to\infty$, $q'/q\to1$ and the denominator tends to $(2q)^4$. This is the 2 in the law. Inserting $q_c^4=256\pi^2r_e^2\rho^2$ and dividing by 16 gives the second form.

**At "$q^{-4}$": each sheet scatters once.** The field obeys $E''+k_z^2E=VE$, with $V=4\pi r_e\rho$ inside and zero outside. A source of unit strength at $z_0$ emits $e^{ik_z|z-z_0|}/(2ik_z)$. Put the incident wave in place of $E$ on the right-hand side and add the backward waves from all depths:

$$r_1=\frac{V}{iq}\lim_{\eta\to0^+}\int_0^\infty e^{(iq-\eta)z}\,dz=\frac{V}{iq}\cdot\frac{i}{q}=\frac{4\pi r_e\rho}{q^2}.$$

One factor $1/q$ belongs to the single sheet, the other to the sum over depth. Squaring $r_1$ gives $R_\infty$, so the tail is the single-scattering limit of the Fresnel formula.

**At "$\gg$": how much larger?** Let $u=(q_c/q)^2$. The two expressions for $R$ and $R_\infty$ give

$$\frac{R}{R_\infty}=\left(\frac{2}{1+\sqrt{1-u}}\right)^4=1+u+\dots$$

For $q>q_c$ the root lies between 0 and 1, so $R_\infty$ is below $R$. The leading relative excess is $(q_c/q)^2$.

At $q=$ 1 nm⁻¹ the ratio $q_c/q$ is 0.306, a pure number, and

| quantity | value |
|---|---|
| $R_\infty=(q_c/2q)^4$ | **5.49 × 10⁻⁴** |
| $R=q_c^4/(q+q')^4$ | **6.05 × 10⁻⁴** |
| $R/R_\infty-1$ | 10.2 % |
| leading term $u$ | 9.37 % |

**At the same sign: turning it into a threshold.** Let $\epsilon$ be the permitted excess. Setting $R/R_\infty=1+\epsilon$ and solving for the root gives

$$s=\sqrt{1-u}=2(1+\epsilon)^{-1/4}-1,\qquad q=\frac{q_c}{\sqrt{1-s^2}} .$$

For $\epsilon=$ 1 % this is $q=$ **3.07 nm⁻¹**, or 10.0 times $q_c$. As $q$ grows, $\sqrt{1-u}$ grows and the excess falls, so the condition holds from this value on. The point $q=$ 1 nm⁻¹ lies below it, and there $R$ exceeds $R_\infty$ by more than 1 %.